# Why an X-ray emission line carries both hole widths: a numerical check

```python
"""
Result under test: a photon emitted when a deep hole i (total width Gi) turns
into a shallower hole f (total width Gf), which then decays by ejecting an
unobserved Auger electron, has a Lorentzian line of full width Gi + Gf:
    P(x) = (Gr/Gi) * (1/pi) * (G/2) / (x^2 + G^2/4),   G = Gi + Gf.
Symbols: x = photon detuning, y = electron detuning, Gr = part of Gi that
belongs to the observed line. Energies in eV; hbar = 1, so time is in 1/eV.
The main test propagates the Schroedinger equation of levels coupled to
discretized continua; no decay law is assumed there.
"""
import numpy as np
from scipy import constants
from scipy.integrate import quad, solve_ivp
from scipy.interpolate import CubicSpline
from scipy.special import jv

width_i, width_line, width_f = 1.0, 0.4, 0.6
width_other = width_i - width_line
width_sum = width_i + width_f
branching = width_line / width_i
hbar_ev_fs = constants.hbar / constants.e * 1e15


def lorentzian(x, full_width):
    return full_width / (2 * np.pi) / (x**2 + full_width**2 / 4)


def full_width_half_max(axis, density):
    """Half-maximum crossings; the reciprocal is smooth enough to spline."""
    near = np.abs(axis) < 4
    p = density[near]
    roots = CubicSpline(axis[near], p.max() / p - 2).roots(extrapolate=False)
    assert len(roots) == 2
    return roots[1] - roots[0]


def propagate(half_band, spacing, time):
    """Chebyshev propagation from hole i; returns final probabilities.

    Vector layout: hole i | other decays of i | hole f + photon |
    Auger final state + photon + electron (photon index first).
    """
    m = int(round(half_band / spacing))
    grid = spacing * np.arange(-m, m + 1)
    n = len(grid)
    g_line, g_other, g_auger = np.sqrt(
        np.array([width_line, width_other, width_f]) * spacing / (2 * np.pi))
    diagonal = np.concatenate(
        [[0.0], grid, grid, (grid[:, None] + grid[None, :]).ravel()])
    other, hole_f = slice(1, n + 1), slice(n + 1, 2 * n + 1)
    last = slice(2 * n + 1, None)

    def hamiltonian(v):
        out = diagonal * v
        out[0] += g_line * v[hole_f].sum() + g_other * v[other].sum()
        out[other] += g_other * v[0]
        out[hole_f] += (g_line * v[0]
                        + g_auger * v[last].reshape(n, n).sum(axis=1))
        out_last = out[last].reshape(n, n)
        out_last += g_auger * v[hole_f][:, None]
        return out

    radius = 2 * half_band + 8.0      # exceeds the largest |eigenvalue|
    terms = int(radius * time) + 200
    bessel = jv(np.arange(terms), radius * time)
    previous = np.zeros(len(diagonal))
    previous[0] = 1.0
    current = hamiltonian(previous) / radius
    parts = [bessel[0] * previous, 2 * bessel[1] * current]
    for k in range(2, terms):
        following = hamiltonian(current)
        following *= 2 / radius
        following -= previous
        previous, current = current, following
        parts[k % 2] += (2 * bessel[k] * (-1) ** (k // 2)) * current
    prob = parts[0]**2 + parts[1]**2
    assert abs(prob.sum() - 1) < 1e-6
    return grid, prob[hole_f], prob[last].reshape(n, n)


# --- Full quantum propagation; time stays below the recurrence 2 pi/spacing
spacing, time = 0.2, 28.0
assert time < 2 * np.pi / spacing
sim = {}
for half_band in (20.0, 40.0):
    grid, p_f, p_last = propagate(half_band, spacing, time)
    photon = (p_f + p_last.sum(axis=1)) / spacing
    sim[half_band] = full_width_half_max(grid, photon)
centre = len(grid) // 2
electron = p_last.sum(axis=0) / spacing
fixed_electron = p_last[:, centre] / spacing**2
sim_fixed = full_width_half_max(grid, fixed_electron)
sim_electron = full_width_half_max(grid, electron)
sim_area = photon.sum() * spacing

# Finite bands change widths by order width/(pi*half_band), about 1 percent.
formula = branching * lorentzian(grid, width_sum)
deviation = np.max(np.abs(photon - formula)) / formula.max()
assert deviation < 0.02
assert abs(sim[40.0] / width_sum - 1) < 0.02
assert abs(sim_fixed / width_i - 1) < 0.02
assert abs(sim_electron / width_f - 1) < 0.02
assert abs(sim_area / branching - 1) < 0.02
excess_narrow, excess_wide = sim[20.0] - width_sum, sim[40.0] - width_sum
assert 0 < excess_wide < 0.65 * excess_narrow

# --- Late-time amplitude, compared with the propagated joint distribution
def amplitude(x, y):
    coupling = np.sqrt(width_line * width_f) / (2 * np.pi)
    return coupling / ((x + y + 0.5j * width_i) * (y + 0.5j * width_f))


joint_formula = np.abs(amplitude(grid[:, None], grid[None, :]))**2
joint_dev = (np.max(np.abs(p_last / spacing**2 - joint_formula))
             / joint_formula.max())
assert joint_dev < 0.03

# --- Integral over the electron energy by quadrature, for several widths
for alpha, beta in ((0.5, 0.3), (0.2, 1.1), (0.7, 0.7)):
    for x in (0.0, 0.8, -2.3):
        numeric = quad(lambda y: 1 / (((x + y)**2 + alpha**2)
                                      * (y**2 + beta**2)),
                       -np.inf, np.inf, limit=400)[0]
        s = alpha + beta
        closed = np.pi * s / (alpha * beta * (x**2 + s**2))
        assert abs(numeric / closed - 1) < 1e-6

# --- Integrating the amplitude itself gives nothing
x_test = 0.8
real = quad(lambda y: amplitude(x_test, y).real, -np.inf, np.inf, limit=400)[0]
imag = quad(lambda y: amplitude(x_test, y).imag, -np.inf, np.inf, limit=400)[0]
modulus = quad(lambda y: abs(amplitude(x_test, y)), -np.inf, np.inf,
               limit=400)[0]
assert np.hypot(real, imag) < 1e-6 * modulus

# --- Flow out of hole f, from numerical solution of its equation of motion
def flow_probability(x):
    g = np.sqrt(width_line / (2 * np.pi))

    def rhs(t, v):
        b = v[0]
        db = -1j * ((x - 0.5j * width_f) * b + g * np.exp(-width_i * t / 2))
        return [db, width_f * abs(b)**2]
    sol = solve_ivp(rhs, (0, 50), np.zeros(2, complex), rtol=1e-9, atol=1e-12)
    return sol.y[1, -1].real


detunings = (0.0, 0.8, 1.6)
flows = [flow_probability(x) for x in detunings]
for x, flow in zip(detunings, flows):
    assert abs(flow / (branching * lorentzian(x, width_sum)) - 1) < 1e-5

# --- Printed numbers
print(f"total width of initial hole: {width_i:.2f} eV")
print(f"  part from observed line: {width_line:.2f} eV")
print(f"  part from other decays: {width_other:.2f} eV")
print(f"total width of final hole: {width_f:.2f} eV")
print(f"lifetime of initial hole: {hbar_ev_fs / width_i:.3f} fs")
print(f"lifetime of final hole: {hbar_ev_fs / width_f:.3f} fs")
print(f"line width, formula: {width_sum:.3f} eV")
print(f"root of summed squares (wrong rule): "
      f"{np.hypot(width_i, width_f):.3f} eV")
print(f"branching fraction, formula: {branching:.4f}")
print("Propagation of the full system:")
print(f"  continuum spacing: {spacing:.2f} eV")
print(f"  propagation time: {time * hbar_ev_fs:.2f} fs")
print(f"  recurrence time: {2 * np.pi / spacing * hbar_ev_fs:.2f} fs")
for half_band, value in sim.items():
    print(f"  photon line width, band +-{half_band:.0f} eV: {value:.4f} eV")
print("  The following use the wider band:")
print(f"  photon width at fixed electron energy: {sim_fixed:.4f} eV")
print(f"  electron line width, all photons: {sim_electron:.4f} eV")
print(f"  area of photon line: {sim_area:.4f}")
print(f"  largest line deviation / peak: {deviation:.4f}")
print(f"  largest joint deviation / peak: {joint_dev:.4f}")
print("Photon probability density in 1/eV:")
print("  detuning (eV), formula, propagation, flow out of hole f")
for x, flow in zip(detunings, flows):
    k = centre + int(round(x / spacing))
    print(f"  {x:.1f}  {branching * lorentzian(x, width_sum):.5f}"
          f"  {photon[k]:.5f}  {flow:.5f}")
print(f"amplitude integral at {x_test} eV, relative to integral of modulus: "
      f"{np.hypot(real, imag) / modulus:.0e}")
print("checks complete")
```

Printed output:

```
total width of initial hole: 1.00 eV
  part from observed line: 0.40 eV
  part from other decays: 0.60 eV
total width of final hole: 0.60 eV
lifetime of initial hole: 0.658 fs
lifetime of final hole: 1.097 fs
line width, formula: 1.600 eV
root of summed squares (wrong rule): 1.166 eV
branching fraction, formula: 0.4000
Propagation of the full system:
  continuum spacing: 0.20 eV
  propagation time: 18.43 fs
  recurrence time: 20.68 fs
  photon line width, band +-20 eV: 1.6220 eV
  photon line width, band +-40 eV: 1.6109 eV
  The following use the wider band:
  photon width at fixed electron energy: 1.0086 eV
  electron line width, all photons: 0.6032 eV
  area of photon line: 0.4000
  largest line deviation / peak: 0.0070
  largest joint deviation / peak: 0.0038
Photon probability density in 1/eV:
  detuning (eV), formula, propagation, flow out of hole f
  0.0  0.15915  0.16011  0.15915
  0.8  0.07958  0.08060  0.07958
  1.6  0.03183  0.03237  0.03183
amplitude integral at 0.8 eV, relative to integral of modulus: 2e-14
checks complete
```
